\section*{The Einstein Relation for Degenerate Electrons in n-Type GaAs}

\section{Problem}

A sample of n-type GaAs holds $n=10^{18}\ \mathrm{cm^{-3}}$ mobile electrons at $T=77$ K. Their drift mobility is $\mu=3000\ \mathrm{cm^2/Vs}$, a rough typical value. The diffusion constant is to be deduced from this mobility. The nondegenerate Einstein relation gives
\begin{equation}
D_{\rm cl}=\frac{k_BT}{e}\,\mu .
\label{classical}
\end{equation}

(a) Is the electron gas nondegenerate, as this relation requires?

(b) In which direction, and by what factor $R=D/D_{\rm cl}$, does the relation err?

(c) What does the error do to a spin diffusion length calculated from $D$?

Take one isotropic parabolic valley with effective mass $m=0.067\,m_0$ and two spin states per orbital. The charge $e$ is positive, so an electron carries $-e$. The chemical potential $\zeta$ is measured from the local band edge. The diffusion constant is defined by the particle flux $-D\,\nabla n$.

\section{First estimate by scaling}

The Fermi energy shows whether the Pauli principle matters. With $n=10^{-3}\ \mathrm{nm^{-3}}$,
\begin{align}
k_F&=(3\pi^2n)^{1/3}=(0.0296)^{1/3}\ \mathrm{nm^{-1}}=0.309\ \mathrm{nm^{-1}},\\
E_F&=\frac{\hbar^2k_F^2}{2m}=54.4\ \mathrm{meV}.
\end{align}
The thermal energy is $k_BT=6.635$ meV, so
\begin{equation}
x\equiv\frac{E_F}{k_BT}=\frac{54.42}{6.635}=8.20 .
\end{equation}
The gas is degenerate, which answers (a).

Diffusion is a random walk. Suppose that the free times are distributed exponentially with mean $\tau$, and that each collision randomizes the direction. The mean square free time is then $2\tau^2$, so a flight with velocity component $v_x$ adds $2v_x^2\tau^2$ to the mean square displacement. There is one flight per time $\tau$, so the displacement grows at the rate $2v_x^2\tau$. This rate equals $2D$ in one direction. Averaging over directions replaces $v_x^2$ by $v^2/3$:
\begin{equation}
D=\frac{v^2\tau}{3}.
\label{walk}
\end{equation}
For a constant $\tau$ the mobility is $\mu=e\tau/m$, and therefore
\begin{equation}
\frac{D}{\mu}=\frac{mv^2}{3e}.
\label{scaling}
\end{equation}

It remains to choose the speed. In a classical gas the mean of $mv^2$ is $3k_BT$, and (\ref{scaling}) returns (\ref{classical}). In a cold degenerate gas a small excess of density occupies states at the Fermi level, because the states below are full. The excess therefore moves at the Fermi speed $v_F$, with $mv_F^2=2E_F$. The ratio of the two results is
\begin{equation}
R\approx\frac{2E_F}{3k_BT}=\frac{2}{3}\times8.202=5.47 .
\label{estimate}
\end{equation}
This estimate assumes a sharp Fermi surface and a constant $\tau$. The exact solution of the model needs neither.

\section{Exact solution}

\subsection{Diffusion and mobility}

Let a slowly varying potential energy $U(x)$ act on the electrons in equilibrium at uniform temperature. The force is $-U'$, and the drift velocity is $\mu/e$ times the force. Diffusion adds $-Dn'$, so the total particle flux is
\begin{equation}
J=-\frac{n\mu}{e}\,U'-D\,n' .
\end{equation}
In equilibrium $\zeta(x)+U(x)$ is constant, hence $\zeta'=-U'$. The density depends on position through $\zeta$, so $n'=-(dn/d\zeta)\,U'$. Since no current flows,
\begin{equation}
0=\left[-\frac{n\mu}{e}+D\,\frac{dn}{d\zeta}\right]U'
\quad\Longrightarrow\quad
D=\frac{\mu}{e}\,\frac{n}{dn/d\zeta}.
\label{einstein}
\end{equation}

The Boltzmann equation shows which electrons are involved. Let $g(E)$ be the density of states, $f$ the Fermi function, and $\tau(E)$ a relaxation time for elastic scattering. A force $F$ along $x$ changes the occupation by $\delta f=\tau v_xF(-\partial f/\partial E)$. The resulting flux is $FK$, where
\begin{equation}
K=\int_0^\infty g\,\frac{v^2\tau}{3}\left(-\frac{\partial f}{\partial E}\right)dE .
\end{equation}
The drift velocity $FK/n$ must equal $\mu F/e$, so $\mu=eK/n$.

Now let a density gradient act without a force. Then $\delta f=-\tau v_x\,\partial f/\partial x$, with $\partial f/\partial x=(-\partial f/\partial E)\,\zeta'$. The flux is
\begin{equation}
-K\zeta'=-\frac{K}{dn/d\zeta}\,n' ,
\end{equation}
so $D=K/(dn/d\zeta)$. Eliminating $K$ gives (\ref{einstein}) again, whatever the function $\tau(E)$. Moreover, $dn/d\zeta=\int g(-\partial f/\partial E)\,dE$. Thus $D$ is the average of $v^2\tau/3$ with weight $g(-\partial f/\partial E)$. In a degenerate gas this weight is concentrated within a few $k_BT$ of the Fermi level, which justifies the choice of speed in the estimate.

\subsection{The ratio as Fermi integrals}

For the parabolic band,
\begin{equation}
n=\int_0^\infty g f\,dE,\qquad
g(E)=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}E^{1/2}.
\end{equation}
Put $E=k_BT\,y$ and $\zeta=k_BT\,\eta$, and define
\begin{equation}
N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
Since $2mk_BT/\hbar^2=4\pi\,(mk_BT/2\pi\hbar^2)$, the prefactor becomes
\begin{equation}
\frac{1}{2\pi^2}\left(\frac{2mk_BT}{\hbar^2}\right)^{3/2}
=\frac{(4\pi)^{3/2}}{2\pi^2}\,\frac{N_c}{2}
=\frac{2}{\sqrt\pi}\,N_c .
\end{equation}
Therefore
\begin{equation}
\frac{n}{N_c}=F_{1/2}(\eta)\equiv\frac{2}{\sqrt\pi}\int_0^\infty\frac{y^{1/2}\,dy}{1+e^{y-\eta}} .
\end{equation}
To differentiate, use $\partial f/\partial\eta=-\partial f/\partial y$ and integrate by parts. The boundary terms vanish, and
\begin{equation}
\frac{dF_{1/2}}{d\eta}=\frac{1}{\sqrt\pi}\int_0^\infty\frac{y^{-1/2}\,dy}{1+e^{y-\eta}}\equiv F_{-1/2}(\eta).
\end{equation}
Because $dn/d\zeta=(dn/d\eta)/k_BT$, dividing (\ref{einstein}) by (\ref{classical}) gives
\begin{equation}
R=\frac{n}{dn/d\eta}=\frac{F_{1/2}(\eta)}{F_{-1/2}(\eta)} .
\label{ratio}
\end{equation}

The direction of the error follows without evaluating an integral. For the Fermi function $\partial f/\partial\eta=f(1-f)$, which is smaller than $f$. Summed over states, this gives $dn/d\eta<n$, so $R>1$. In this model the nondegenerate relation underestimates $D$ at every density.

\subsection{Numbers}

Here $N_c=5.66\times10^{16}\ \mathrm{cm^{-3}}$, so $F_{1/2}(\eta)=n/N_c=17.67$. The numerical solution is $\eta=8.10$, or $\zeta=53.7$ meV, and (\ref{ratio}) gives $R=5.54$. The two diffusion constants are
\begin{align}
D_{\rm cl}&=3000\times0.006635=19.9\ \mathrm{cm^2/s},\\
D&=5.541\times19.91=110\ \mathrm{cm^2/s}.
\end{align}
This answers (b) for the parabolic model: the nondegenerate relation gives a value between five and six times too small. The factor itself does not depend on the mobility.

An explicit sum over plane-wave states in a periodic cube of side 200 nm, at the same $\eta$, also gives $R=5.541$. So does a numerical Boltzmann calculation for each of $\tau\propto E^{-1/2}$, $E^0$ and $E^{3/2}$.

\section{Comparison of the estimate with the exact result}

The scaling estimate, 5.47, lies 1.3\% below the exact 5.54. Since $R$ does not depend on $\tau(E)$, the difference comes from the thermal width of the Fermi edge alone. The leading thermal correction recovers most of it. To find this correction, integrate $F_{1/2}$ by parts:
\begin{equation}
F_{1/2}=\frac{4}{3\sqrt\pi}\int_0^\infty y^{3/2}\left(-\frac{\partial f}{\partial y}\right)dy .
\end{equation}
For $\eta\gg1$ the weight is a narrow peak at $y=\eta$ with unit area, zero mean offset and variance $\pi^2/3$. Expanding $y^{3/2}$ to second order about $\eta$ gives
\begin{equation}
F_{1/2}\approx\frac{4}{3\sqrt\pi}\,\eta^{3/2}\left(1+\frac{\pi^2}{8\eta^2}\right).
\label{sommerfeld}
\end{equation}
Its derivative is
\begin{equation}
F_{-1/2}\approx\frac{2}{\sqrt\pi}\,\eta^{1/2}\left(1-\frac{\pi^2}{24\eta^2}\right).
\end{equation}
To this order the ratio is
\begin{equation}
R\approx\frac{2\eta}{3}\left(1+\frac{\pi^2}{8\eta^2}+\frac{\pi^2}{24\eta^2}\right)
=\frac{2\eta}{3}\left(1+\frac{\pi^2}{6\eta^2}\right).
\end{equation}
The density is fixed, and its zero-temperature form is $n/N_c=(4/3\sqrt\pi)\,x^{3/2}$. Equating this with (\ref{sommerfeld}) gives $\eta\approx x\,[1-\pi^2/(12x^2)]$. Hence
\begin{equation}
R\approx\frac{2x}{3}\left(1+\frac{\pi^2}{12x^2}\right)=5.468\times1.0122=5.535 .
\end{equation}

The estimate worsens as $x$ falls. At 300 K, with density and mass held fixed, $x=8.202\times77/300=2.11$. The estimate is then 1.40 and the exact value 1.77, so the estimate is about 20\% low relative to the exact value. The nondegenerate relation is still too small there, but by less than a factor of two.

In the dilute limit (\ref{estimate}) tends to zero and fails completely. There one expands $f=e^{\eta-y}-e^{2(\eta-y)}+\cdots$. With $z=e^\eta$,
\begin{equation}
F_{1/2}\approx z-\frac{z^2}{2^{3/2}},\qquad
F_{-1/2}=z\,\frac{dF_{1/2}}{dz}\approx z-\frac{2z^2}{2^{3/2}} .
\end{equation}
Dividing, and using $z\approx n/N_c$ to lowest order,
\begin{equation}
R\approx1+\frac{n}{2^{3/2}N_c}.
\end{equation}
At $n=0.01N_c$ the correction is 0.0035, in agreement with the full integrals. The nondegenerate relation is thus accurate for $n\ll N_c$. The present sample has $n\approx18N_c$.

\section{Consequence for spin diffusion}

Consider a small spin packet in an otherwise unpolarized gas. Each spin species has density $n/2$, the same mobility, and half of $dn/d\zeta$. The factor of one half cancels in (\ref{einstein}), so both species have the same $D$. If the total density stays uniform, the packet creates no space charge. Neglect momentum exchange between the species (spin drag), and assume that energy exchange keeps each species thermally distributed as it spreads. The spin density $s$ then diffuses with this $D$.

With spin lifetime $\tau_s$, the steady state obeys $D s''=s/\tau_s$. The solution that decays away from a source at $x=0$ is
\begin{equation}
s(x)=s(0)\,e^{-x/L},\qquad L=\sqrt{D\tau_s}.
\end{equation}
Choose the round value $\tau_s=1$ ns for illustration. It is long for GaAs at this density: a rough estimate of Dyakonov--Perel relaxation, with a Dresselhaus constant between 11 and 27 eV\,\AA$^3$, gives 0.04 to 0.3 ns, and hence $L$ between about 0.7 and 1.7 $\mu$m. With $\tau_s=1$ ns,
\begin{align}
L&=\sqrt{110.3\times10^{-9}}\ \mathrm{cm}=3.32\ \mathrm{\mu m},\\
L_{\rm cl}&=\sqrt{19.91\times10^{-9}}\ \mathrm{cm}=1.41\ \mathrm{\mu m}.
\end{align}
This answers (c): the length is too short by the factor $\sqrt R=2.35$, for any fixed $\tau_s$ much longer than the scattering time, as the diffusion equation requires. If instead $L$ is measured and the lifetime is deduced from $\tau_s=L^2/D$, using $D_{\rm cl}$ makes the lifetime too long by the full factor $R$.

\section{How far the model applies to GaAs}

Three neglected effects change $R$ noticeably. Each is sized here separately, with density, temperature and mobility held fixed.

\textit{Nonparabolic band.} A two-band model with a gap of roughly $E_g=1.5$ eV has $E(1+E/E_g)=\hbar^2k^2/2m$. Call the left side $\gamma(E)$. Since $n\propto\gamma^{3/2}$ at zero temperature, $n/(dn/dE)=(2/3)\,\gamma/\gamma'$. The density fixes $k_F$, and hence $\gamma=54.4$ meV, while $\gamma'=1+2E/E_g\approx1.07$. The estimate (\ref{estimate}) falls to 5.11. The thermal integral gives 5.18, a shift of $-0.36$ from the parabolic result.

\textit{Exchange.} The unscreened exchange term at the Fermi surface is
\begin{equation}
\zeta_x=-\frac{e^2k_F}{4\pi^2\epsilon_r\epsilon_0}=-11.0\ \mathrm{meV}
\end{equation}
for a relative permittivity $\epsilon_r=12.9$. It varies as $n^{1/3}$, so it changes $n\,d\zeta/dn$ by $\zeta_x/3=-3.66$ meV. Division by $k_BT$ gives a shift in $R$ of $-0.55$. This is the zero-temperature form; first-order exchange evaluated at 77 K gives $-0.58$. Correlation and the screening of exchange are left out, so this is a rough size. Correlation also acts differently on charge and on spin: a zero-temperature electron-gas estimate shifts $R$ by about $-0.01$ for a density gradient and by about $+0.08$ for a spin gradient.

\textit{Donor disorder.} Randomly placed donors, equal in number to the electrons and screened over 5.1 nm, spread the local band edge by about 20 meV rms. Averaging the density over a Gaussian spread of this width shifts $R$ by $+0.26$. The averaging treats the potential as smooth, although $1/k_F$ is about 3 nm and nearly 40\% of the variance lies at wave numbers above $2k_F$. To second order in the potential the smooth treatment gives $+0.21$ and the wave-number-dependent response of the gas gives $+0.17$, so $+0.26$ is a rough size and probably somewhat high.

For the real material, the mass, gap, permittivity and mobility used here are rough typical values. Adding the three shifts gives $R\approx4.9$. This sum is an estimate, not a joint calculation, but it supports a factor of roughly five for a sample with these parameters. Three other conditions of the model can be checked with the same values. The mobility implies a transport mean free path $l\approx61$ nm and $k_Fl\approx19$. Screened donors scatter mostly forward, so the path between single collisions is about three times shorter, with $k_Fl$ near 6 to 10. A Boltzmann description remains reasonable. The product of $n^{1/3}$ and the donor Bohr radius is 1.0, well above the rough threshold of 0.25 for metallic doping, so freeze-out onto isolated donors is not expected. With the next valley roughly 0.3 eV higher, its occupation factor, measured from the chemical potential, is of order $10^{-16}$. Spin drag lowers the spin diffusion constant below the $D$ found here; a rough estimate with a statically screened interaction puts the reduction at about 2\% for this sample. The numerical output below lists the values used in the main calculation.

\section*{Calculated quantities}
\begin{verbatim}
effective mass                          0.067 m0
electron density                        1.0e+18 cm^-3
temperature                             77 K
mobility (rough typical)                3000 cm2/Vs
relative permittivity (rough)           12.9
band gap (rough)                        1.5 eV
upper valley offset (rough)             0.3 eV
spin lifetime (chosen)                  1.0 ns
thermal energy kT                       6.635 meV
effective density of states N_c         5.659e+16 cm^-3
n/N_c                                   17.67
Fermi wave number                       0.3094 nm^-1
Fermi energy E_F                        54.42 meV
E_F/kT                                  8.202
reduced chemical potential eta          8.099
chemical potential                      53.74 meV
R, leading degenerate term              5.468
R, with thermal correction              5.535
R, full Fermi integrals                 5.541
R, sum over box states                  5.541
shift of R on doubling the step         8.9e-16
R, Boltzmann, tau ~ E^-1/2, E^0, E^3/2  5.541, 5.541, 5.541
R at n = 0.01 N_c                       1.00353
D, nondegenerate relation               19.91 cm2/s
D, degenerate relation                  110.3 cm2/s
spin length, nondegenerate D            1.41 um
spin length, degenerate D               3.32 um
spin length, grid solution              3.32 um
ratio of spin lengths                   2.35
R at 300 K, same density                1.77
R with nonparabolic band                5.18
shift of R, nonparabolic band           -0.36
exchange potential                      -10.99 meV
shift of R, exchange                    -0.55
screening length                        5.12 nm
rms donor potential                     20.0 meV
shift of R, donor disorder              +0.26
R with the three shifts added           4.89
scattering time from mobility           0.114 ps
Fermi speed                             5.35e+05 m/s
mean free path l                        61.1 nm
k_F l                                   18.9
donor Bohr radius                       10.19 nm
n^(1/3) times Bohr radius               1.02
upper valley Boltzmann factor           7.6e-17
\end{verbatim}
